# How GaAs surface energy varies with arsenic chemical potential: a program that tests the result

```python
"""
Result under test: for a GaAs slab in equilibrium with bulk GaAs,
    Omega = G_slab - N_Ga*g_GaAs - (N_As - N_Ga)*mu_As,
so dOmega/dmu_As = -(N_As - N_Ga) at fixed structure and temperature.
Omega: surface free energy of both faces together (eV)
G_slab: slab free energy (eV); g_GaAs: bulk free energy per Ga-As pair (eV)
mu_As, mu_Ga: chemical potentials (eV); excess = N_As - N_Ga
dmu: mu_As measured from solid arsenic at the same temperature (eV)
Slab energies come from a bond-counting model with round parameters.
"""
from collections import Counter
import numpy as np
from scipy import constants as const
from scipy.special import gammaln

# Round model parameters (eV), read as free energies at the growth temperature
BOND = {"AsGa": 1.6, "AsAs": 2.0, "GaGa": 0.7}
DIMER_REPULSION = 0.1        # per pair of adjacent outer As dimers
GA_METAL = -2.7              # free energy per atom of metallic gallium
AS_SOLID = -1.5 * BOND["AsAs"]   # three shared As-As bonds per atom
LATTICE = 0.565              # cubic lattice constant, nm
T = 800.0                    # K
P_TORR = 1.0e-5              # As2 pressure
# Rough molecular and vibrational data
AS_MASS = 74.92 * const.atomic_mass
AS2_LENGTH, AS4_LENGTH = 0.210e-9, 0.244e-9          # m
AS2_WAVES = [430.0]                                  # 1/cm
AS4_WAVES = [340.0, 250.0, 250.0, 250.0, 200.0, 200.0]
AS2_STATIC, AS4_STATIC = 1.0, 0.4   # eV per atom above static solid As
AS_EINSTEIN, GAAS_EINSTEIN = 0.020, 0.025            # phonon quanta, eV
SOFTENING = 0.20             # assumed lowering of surface phonon quanta

kT = const.k * T / const.e
pressure = P_TORR * const.torr

# In-plane origins of successive (001) planes, in half surface-cell units.
# The supercell is 4 x 4 surface cells, so coordinates run modulo 8.
ORIGIN = [(0, 0), (1, 0), (1, 1), (0, 1)]

# outer species, empty rows in planes 0 and 1 counted from the surface,
# dimer rows in planes 0 and 2, and row pairs joined in plane 1
SURFACES = {
    "alpha2(2x4)": ("As", [2, 4, 6], [5], [0], [5], [(1, 3)]),
    "beta2(2x4)": ("As", [4, 6], [5], [0, 2], [5], []),
    "beta(2x4)": ("As", [6], [], [0, 2, 4], [], []),
    "Ga-beta2(4x2)": ("Ga", [4, 6], [5], [0, 2], [5], []),
}
CELLS = 4   # reconstructed cells in one slab: two on each face


def crystal(planes, outer):
    inner = "Ga" if outer == "As" else "As"
    atoms = {}
    for plane in range(planes):
        ox, oy = ORIGIN[plane % 4]
        for i in range(4):
            for j in range(4):
                atoms[(plane, ox + 2*i, oy + 2*j)] = (
                    outer if plane % 2 == 0 else inner)
    return atoms


def lattice_bonds(atoms, period=None):
    bonds = []
    for (plane, x, y) in atoms:
        upper = plane + 1 if period is None else (plane + 1) % period
        for shift in (-1, 1):
            if plane % 2 == 0:
                other = (upper, (x + shift) % 8, y)
            else:
                other = (upper, x, (y + shift) % 8)
            if other in atoms:
                bonds.append(((plane, x, y), other))
    return bonds


def bond_energy(atoms, bonds):
    return -sum(BOND["".join(sorted((atoms[a], atoms[b])))]
                for a, b in bonds)


def make_slab(name, planes):
    outer, gone0, gone1, dimers0, dimers2, joined = SURFACES[name]
    atoms = crystal(planes, outer)
    extra = []
    crowded = 0
    for first, step, row_axis in ((planes - 1, -1, 1), (0, 1, 0)):
        def site(depth, row, along):
            plane = first + step * depth
            r = (ORIGIN[first % 4][row_axis] + row) % 8
            s = (ORIGIN[plane % 4][1 - row_axis] + 2*along) % 8
            return (plane, s, r) if row_axis == 1 else (plane, r, s)
        for depth, rows in ((0, gone0), (1, gone1)):
            for row in rows:
                for k in range(4):
                    del atoms[site(depth, row, k)]
        for depth, rows in ((0, dimers0), (2, dimers2)):
            for row in rows:
                for k in (0, 2):
                    extra.append((site(depth, row, k),
                                  site(depth, row, k + 1)))
        for row_a, row_b in joined:
            for k in range(4):
                extra.append((site(1, row_a, k), site(1, row_b, k)))
        if outer == "As":
            crowded += 2 * sum((r + 2) % 8 in dimers0 for r in dimers0)
    bonds = lattice_bonds(atoms) + extra
    coordination = Counter()
    for a, b in bonds:
        coordination[a] += 1
        coordination[b] += 1
    number = Counter(atoms.values())
    lone_pairs = sum(4 - coordination[a] for a in atoms if atoms[a] == "As")
    return {
        "G": bond_energy(atoms, bonds) + DIMER_REPULSION * crowded,
        "Ga": number["Ga"], "As": number["As"],
        "excess": number["As"] - number["Ga"],
        "max_coordination": max(coordination.values()),
        "electron_places": 2 * (len(bonds) + lone_pairs),
        "open_atoms": sum(coordination[a] < 4 for a in atoms),
    }


bulk_atoms = crystal(4, "As")
g_bulk = (bond_energy(bulk_atoms, lattice_bonds(bulk_atoms, period=4))
          / Counter(bulk_atoms.values())["Ga"])
formation = g_bulk - GA_METAL - AS_SOLID


def omega_definition(slab, mu_as, mu_ga):
    return slab["G"] - slab["Ga"]*mu_ga - slab["As"]*mu_as


def omega_eliminated(slab, mu_as, g=g_bulk):
    return slab["G"] - slab["Ga"]*g - slab["excess"]*mu_as


# Atom counts, electron counting, thickness and slopes
slabs = {name: make_slab(name, 13) for name in SURFACES}
step = 1.0e-3
mu_test = AS_SOLID - 0.3
for name, slab in slabs.items():
    assert slab["max_coordination"] == 4
    assert 3*slab["Ga"] + 5*slab["As"] == slab["electron_places"]
    reference = omega_definition(slab, mu_test, g_bulk - mu_test)
    for planes in (9, 11):
        thin = make_slab(name, planes)
        value = omega_definition(thin, mu_test, g_bulk - mu_test)
        assert abs(value - reference) < 1e-8
        # Away from bulk equilibrium the result depends on thickness
        wrong = omega_definition(thin, mu_test, g_bulk - mu_test + 0.1)
        wrong_ref = omega_definition(slab, mu_test, g_bulk - mu_test + 0.1)
        assert abs(wrong - wrong_ref) > 1.0
    up, down = mu_test + step, mu_test - step
    slope = (omega_definition(slab, up, g_bulk - up)
             - omega_definition(slab, down, g_bulk - down)) / (2*step)
    assert abs(slope + slab["excess"]) < 1e-6
    mu_ga = g_bulk - mu_test
    fixed_slope = (omega_definition(slab, up, mu_ga)
                   - omega_definition(slab, down, mu_ga)) / (2*step)
    assert abs(fixed_slope + slab["As"]) < 1e-6

# Different atom numbers but equal excess must give parallel lines
b1, b2 = slabs["beta(2x4)"], slabs["beta2(2x4)"]
assert b1["Ga"] != b2["Ga"] and b1["excess"] == b2["excess"]
gaps = [omega_definition(b1, m, g_bulk - m)
        - omega_definition(b2, m, g_bulk - m)
        for m in (AS_SOLID + formation, AS_SOLID)]
assert abs(gaps[0] - gaps[1]) < 1e-8 and abs(gaps[0]) > 0.01


# Vapour of arsenic molecules
def oscillator_free_energy(quantum):
    return quantum/2 + kT*np.log1p(-np.exp(-quantum/kT))


def thermal_wavelength(mass):
    return const.h / np.sqrt(2*np.pi*mass*const.k*T)


def rotational_factor(atoms_in_molecule):
    if atoms_in_molecule == 2:
        inertia = AS_MASS * AS2_LENGTH**2 / 2
        rotor = const.hbar**2 / (2*inertia)
        return const.k*T / (2*rotor), rotor
    inertia = AS_MASS * AS4_LENGTH**2
    rotor = const.hbar**2 / (2*inertia)
    return np.sqrt(np.pi)*(const.k*T/rotor)**1.5 / 12, rotor


def log_partition_density(atoms_in_molecule):
    waves = AS2_WAVES if atoms_in_molecule == 2 else AS4_WAVES
    quanta = [100*w*const.h*const.c/const.e for w in waves]
    vibration = -sum(oscillator_free_energy(q) for q in quanta)/kT
    wavelength = thermal_wavelength(atoms_in_molecule*AS_MASS)
    return (-3*np.log(wavelength)
            + np.log(rotational_factor(atoms_in_molecule)[0]) + vibration)


solid_vibration = 3*oscillator_free_energy(AS_EINSTEIN)
energy_as2 = 2*(AS2_STATIC - solid_vibration)
energy_as4 = 4*(AS4_STATIC - solid_vibration)
log_z2, log_z4 = log_partition_density(2), log_partition_density(4)


def dmu_from_pressure(p):
    return 0.5*(energy_as2 - kT*(np.log(const.k*T/p) + log_z2))


# Partition functions against explicit sums over levels
J = np.arange(4000.0)
factor2, rotor2 = rotational_factor(2)
sum2 = np.sum((2*J + 1)*np.exp(-rotor2*J*(J + 1)/(const.k*T)))/2
factor4, rotor4 = rotational_factor(4)
sum4 = np.sum((2*J + 1)**2*np.exp(-rotor4*J*(J + 1)/(const.k*T)))/12
assert abs(sum2/factor2 - 1) < 1e-3 and abs(sum4/factor4 - 1) < 1e-3
quantum = 100*AS2_WAVES[0]*const.h*const.c/const.e
levels = np.sum(np.exp(-quantum*(np.arange(400) + 0.5)/kT))
assert abs(-kT*np.log(levels) - oscillator_free_energy(quantum)) < 1e-10
box = 10e-9
n = np.arange(1, 40001)
box_sum = np.sum(np.exp(-const.h**2*n**2
                        / (8*2*AS_MASS*box**2*const.k*T)))
assert abs(box_sum/(box/thermal_wavelength(2*AS_MASS)) - 1) < 1e-3


# Closed system: make the slab from bulk GaAs and a finite As2 vapour.
# No gallium chemical potential enters this free-energy balance.
def construction_cost(slab, p):
    molecules = 1.0e6
    volume = molecules*const.k*T/p

    def gas_free_energy(count):
        return (count*(2*AS_SOLID + energy_as2)
                - kT*(count*(np.log(volume) + log_z2) - gammaln(count + 1)))
    taken = slab["excess"]/2
    return (slab["G"] - slab["Ga"]*g_bulk
            + gas_free_energy(molecules - taken) - gas_free_energy(molecules))


closed_error = 0.0
for slab in slabs.values():
    for p in (pressure, 10*pressure):
        predicted = omega_eliminated(slab, AS_SOLID + dmu_from_pressure(p))
        closed_error = max(closed_error,
                           abs(construction_cost(slab, p) - predicted))
# Finite reservoir and rounding of large free energies set this tolerance
assert closed_error < 1e-5


# Example: energies per reconstructed cell and the structural crossing
def cell_omega(name, dmu):
    return omega_eliminated(slabs[name], AS_SOLID + dmu)/CELLS


dmu = dmu_from_pressure(pressure)
assert formation < dmu < 0
alpha, beta2 = slabs["alpha2(2x4)"], slabs["beta2(2x4)"]
excess_difference = (beta2["excess"] - alpha["excess"])/CELLS
crossing = (cell_omega("beta2(2x4)", 0)
            - cell_omega("alpha2(2x4)", 0))/excess_difference
assert formation < crossing < 0
grid = np.arange(formation, 0, 0.0007)
winners = []
for d in grid:
    m = AS_SOLID + d
    winners.append(min(slabs, key=lambda s: omega_definition(
        slabs[s], m, g_bulk - m)))
changes = [i for i in range(1, len(grid)) if winners[i] != winners[i-1]]
assert len(changes) == 1
assert winners[0] == "alpha2(2x4)" and winners[-1] == "beta2(2x4)"
assert abs(grid[changes[0]] - crossing) < 0.0015
crossing_pressure = pressure*np.exp(2*(crossing - dmu)/kT)
assert abs(dmu_from_pressure(crossing_pressure) - crossing) < 1e-9


# Thermal mixture of independent cells, with one state for each structure.
# The two mirror-equivalent positions of the alpha2 top dimer count as one.
def mixture(d):
    values = np.array([cell_omega(s, d) for s in slabs])
    shifted = np.exp(-(values - values.min())/kT)
    free_energy = values.min() - kT*np.log(shifted.sum())
    return free_energy, shifted/shifted.sum()


mixed, weights = mixture(dmu)
mean_excess = sum(w*s["excess"]/CELLS for w, s in zip(weights, slabs.values()))
mixed_slope = (mixture(dmu + 1e-4)[0] - mixture(dmu - 1e-4)[0])/2e-4
assert abs(mixed_slope + mean_excess) < 1e-5

# Sizes of neglected effects
area = 8*LATTICE**2/2        # area of one reconstructed cell, nm^2
soft_atom = 3*(oscillator_free_energy((1 - SOFTENING)*GAAS_EINSTEIN)
               - oscillator_free_energy(GAAS_EINSTEIN))
soft_beta2 = soft_atom*beta2["open_atoms"]/CELLS
soft_alpha = soft_atom*alpha["open_atoms"]/CELLS
crossing_shift = (soft_beta2 - soft_alpha)/excess_difference
thickness = 13*LATTICE/4
pressure_work = pressure*thickness*1e-27/const.e     # eV per nm^2
as4_pressure = const.k*T*np.exp(log_z4 + (4*dmu - energy_as4)/kT)
bulk_error = (omega_eliminated(beta2, AS_SOLID + dmu, g_bulk + 0.001)
              - omega_eliminated(beta2, AS_SOLID + dmu))/CELLS
to_joule = const.e*1e18      # eV/nm^2 to J/m^2

print(f"Temperature: {T:.0f} K; kT: {kT:.4f} eV")
print(f"As2 pressure: {P_TORR:.1e} Torr")
print(f"Lattice constant: {LATTICE:.3f} nm")
print(f"Area of one reconstructed cell: {area:.4f} nm^2")
for key, value in BOND.items():
    print(f"Bond strength {key}: {value:.2f} eV")
print(f"Adjacent As dimer repulsion: {DIMER_REPULSION:.2f} eV")
print(f"Bulk GaAs free energy: {g_bulk:.3f} eV per pair")
print(f"Solid As: {AS_SOLID:.3f} eV; Ga metal: {GA_METAL:.3f} eV per atom")
print(f"GaAs formation free energy: {formation:.3f} eV per pair")
print(f"As2, As4 static energy: {AS2_STATIC:.2f}, {AS4_STATIC:.2f} eV/atom")
print(f"Solid As vibrational free energy: {solid_vibration:.4f} eV/atom")
print(f"Operating dmu: {dmu:.4f} eV")
print("Slabs have 13 planes and 4 reconstructed cells on two faces")
for name, slab in slabs.items():
    start, now = cell_omega(name, 0), cell_omega(name, dmu)
    print(f"{name}: N_Ga {slab['Ga']}, N_As {slab['As']}, "
          f"excess {slab['excess']}")
    print(f"  excess per cell: {slab['excess']/CELLS:.2f}")
    print(f"  cell energy at dmu=0: {start:.4f} eV; operating: {now:.4f} eV")
    print(f"  operating gamma: {now/area:.4f} eV/nm^2")
print(f"beta2 operating gamma: "
      f"{cell_omega('beta2(2x4)', dmu)/area*to_joule:.4f} J/m^2")
print(f"beta2 slope: {-beta2['excess']/CELLS/area:.4f} per nm^2")
print(f"alpha2-beta2 crossing dmu: {crossing:.4f} eV")
print(f"Crossing As2 pressure: {crossing_pressure/const.torr:.3e} Torr")
print(f"Largest closed-system difference: {closed_error:.1e} eV")
for name, weight in zip(slabs, weights):
    print(f"Thermal fraction {name}: {weight:.3e}")
print(f"Thermal mean excess per cell: {mean_excess:.4f}")
print(f"Mixing lowers cell energy by: "
      f"{cell_omega('beta2(2x4)', dmu) - mixed:.4f} eV")
print(f"Assumed surface phonon softening: {100*SOFTENING:.0f} percent")
print(f"Softening changes beta2 gamma by: {soft_beta2/area:.4f} eV/nm^2")
print(f"Softening shifts crossing by: {crossing_shift:.4f} eV")
print(f"Pressure work of slab: {pressure_work:.2e} eV/nm^2")
print(f"Equilibrium As4 pressure: {as4_pressure/const.torr:.2e} Torr")
print(f"Tenfold pressure changes dmu by: "
      f"{dmu_from_pressure(10*pressure) - dmu:.4f} eV")
print(f"1 meV bulk error changes beta2 cell by: {1000*bulk_error:.1f} meV")
print("no test failed")
```

It prints:

```
Temperature: 800 K; kT: 0.0689 eV
As2 pressure: 1.0e-05 Torr
Lattice constant: 0.565 nm
Area of one reconstructed cell: 1.2769 nm^2
Bond strength AsGa: 1.60 eV
Bond strength AsAs: 2.00 eV
Bond strength GaGa: 0.70 eV
Adjacent As dimer repulsion: 0.10 eV
Bulk GaAs free energy: -6.400 eV per pair
Solid As: -3.000 eV; Ga metal: -2.700 eV per atom
GaAs formation free energy: -0.700 eV per pair
As2, As4 static energy: 1.00, 0.40 eV/atom
Solid As vibrational free energy: -0.2552 eV/atom
Operating dmu: -0.3597 eV
Slabs have 13 planes and 4 reconstructed cells on two faces
alpha2(2x4): N_Ga 88, N_As 88, excess 0
  excess per cell: 0.00
  cell energy at dmu=0: 7.4000 eV; operating: 7.4000 eV
  operating gamma: 5.7953 eV/nm^2
beta2(2x4): N_Ga 88, N_As 96, excess 8
  excess per cell: 2.00
  cell energy at dmu=0: 6.5000 eV; operating: 7.2193 eV
  operating gamma: 5.6538 eV/nm^2
beta(2x4): N_Ga 96, N_As 104, excess 8
  excess per cell: 2.00
  cell energy at dmu=0: 6.6000 eV; operating: 7.3193 eV
  operating gamma: 5.7321 eV/nm^2
Ga-beta2(4x2): N_Ga 96, N_As 88, excess -8
  excess per cell: -2.00
  cell energy at dmu=0: 11.1000 eV; operating: 10.3807 eV
  operating gamma: 8.1296 eV/nm^2
beta2 operating gamma: 0.9058 J/m^2
beta2 slope: -1.5663 per nm^2
alpha2-beta2 crossing dmu: -0.4500 eV
Crossing As2 pressure: 7.275e-07 Torr
Largest closed-system difference: 6.9e-07 eV
Thermal fraction alpha2(2x4): 5.565e-02
Thermal fraction beta2(2x4): 7.650e-01
Thermal fraction beta(2x4): 1.793e-01
Thermal fraction Ga-beta2(4x2): 9.291e-21
Thermal mean excess per cell: 1.8887
Mixing lowers cell energy by: 0.0185 eV
Assumed surface phonon softening: 20 percent
Softening changes beta2 gamma by: -0.3646 eV/nm^2
Softening shifts crossing by: -0.0466 eV
Pressure work of slab: 1.53e-11 eV/nm^2
Equilibrium As4 pressure: 1.70e-06 Torr
Tenfold pressure changes dmu by: 0.0794 eV
1 meV bulk error changes beta2 cell by: -22.0 meV
no test failed
```
